# Vacancy–interstitial annihilation with unequal initial concentrations: a numerical check

```python
"""Vacancy-interstitial annihilation with unequal initial concentrations.

Result under test: dV/dt = dI/dt = -k V I with V0 > I0 has the solution
I = D q/(1-q), V = I + D, q = x exp(-k D t), D = V0-I0, x = I0/V0,
so the minority I ends as D x exp(-k D t), not as 1/(k t).
V, I: vacancy and interstitial concentrations; k: annihilation constant.
In the code D is called excess, and diffusion coefficients are diff_*.
Numerical integrations use V0 as concentration unit and 1/(k V0) as time unit.
Material inputs are rough values for carbon defects in irradiated 4H-SiC.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar


def evolve(times, x, pairing=0.0, source=0.0):
    """Integrate the rate equations; return V/V0 and I/V0 at the times."""
    def rates(t, y):
        vac, inter = y
        common = source - vac * inter
        return [common, common - 2 * pairing * inter**2]
    times = np.asarray(times, dtype=float)
    sol = solve_ivp(rates, (0.0, times[-1]), [1.0, x], method="DOP853",
                    t_eval=times, rtol=1e-11, atol=1e-20)
    assert sol.success
    return sol.y


def minority(theta, x):
    """Closed form of I/V0 at theta = k V0 t, for x < 1."""
    q = x * np.exp(-(1 - x) * theta)
    return (1 - x) * q / (1 - q)


def capture_rate(time, reactivity=np.inf):
    """Flux to a unit sphere over 4 pi, from radial diffusion with D = 1."""
    u = np.linspace(0, 1, 601)
    edges = 1 + 80 * np.expm1(5 * u) / np.expm1(5)
    centres = 0.5 * (edges[1:] + edges[:-1])
    volumes = (edges[1:]**3 - edges[:-1]**3) / 3
    inner = 1 / (centres[0] - 1 + 1 / reactivity)
    links = edges[1:-1]**2 / np.diff(centres)

    def rates(t, c):
        flow = np.zeros(len(c) + 1)      # inward flow through each edge
        flow[0] = inner * c[0]
        flow[1:-1] = links * np.diff(c)
        return np.diff(flow) / volumes
    sol = solve_ivp(rates, (0, time), np.ones(len(centres)), method="LSODA",
                    lband=1, uband=1, rtol=1e-8, atol=1e-10)
    assert sol.success
    return inner * sol.y[0, -1]


# ---- rough material inputs ----
temperature = 500.0       # K
vac0, int0 = 1e17, 2e16   # cm^-3
radius_nm = 0.5           # capture radius
prefactor = 1e-3          # cm^2/s
e_mig = 0.8               # eV, carbon interstitial
e_mig_vac = 3.5           # eV, carbon vacancy
e_frenkel = 10.0          # eV, separated vacancy plus interstitial
site_density = 4.8e22     # carbon sites per cm^3
donors = 1e15             # cm^-3
layer_um = 10.0           # epilayer thickness
area_mm2 = 1.0            # sample area
permittivity = 9.7        # relative
hop_nm = 0.3              # hop length
barrier = 0.1             # eV, trial extra barrier to annihilation

kt = const.k * temperature / const.e
radius = radius_nm * 1e-7
diff_int = prefactor * np.exp(-e_mig / kt)
diff_vac = prefactor * np.exp(-e_mig_vac / kt)
k_ann = 4 * np.pi * radius * (diff_int + diff_vac)
excess = vac0 - int0
x = int0 / vac0
tau = 1 / (k_ann * excess)
amplitude = excess * x

# ---- closed solution, ratio law and tail against direct integration ----
s = np.array([0, 0.5, 1, 2, 5, 10, 15, 20.0])
theta = s / (1 - x)
v_num, i_num = evolve(theta, x)
assert np.allclose(i_num, minority(theta, x), rtol=1e-6, atol=0)
assert np.allclose(v_num - i_num, 1 - x, rtol=1e-10)
assert np.allclose(i_num / v_num, x * np.exp(-s), rtol=1e-6, atol=0)
tail_num = (1 - x) * x * np.exp(-s)
assert np.allclose(1 - tail_num / i_num, i_num / v_num, atol=1e-6)
slope = np.log(i_num[-2] / i_num[-1]) / (theta[-1] - theta[-2])
assert abs(slope / (1 - x) - 1) < 1e-5

# ---- time to a given remaining fraction ----
fraction = 1e-3
t_fraction = tau * np.log((fraction * int0 + excess) / (fraction * vac0))
root = brentq(lambda z: evolve([z], x)[1, -1] / x - fraction, 1, 20)
assert abs(root / (k_ann * vac0) / t_fraction - 1) < 1e-5
t_tail = tau * np.log(x / 0.01)
i_at_tail = evolve([t_tail * k_ann * vac0], x)[1, -1]
tail_error = 1 - (1 - x) * x * np.exp(-t_tail / tau) / i_at_tail
assert abs(tail_error - 0.01) < 1e-6

# ---- equal case and passage from inverse time to exponential ----
equal_times = np.array([1.0, 10.0, 100.0, 1000.0])
assert np.allclose(evolve(equal_times, 1.0)[1], 1 / (1 + equal_times),
                   rtol=1e-6)
near_ratio = 1.001
x_near = 1 / near_ratio
near_times = np.array([30.0, 1000.0, 10000.0])
h = 1e-3
grid = np.ravel([[z * np.exp(-h), z, z * np.exp(h)] for z in near_times])
near_i = evolve(grid, x_near)[1].reshape(-1, 3)
log_slopes = -np.log(near_i[:, 2] / near_i[:, 0]) / (2 * h)
s_near = (1 - x_near) * near_times
predicted = s_near / (1 - x_near * np.exp(-s_near))
assert np.allclose(log_slopes, predicted, rtol=1e-4)
assert abs(log_slopes[0] - 1) < 0.05 and log_slopes[-1] > 5

# ---- diffusion-limited constant and effect of a reaction barrier ----
test_time = 25.0
flux = capture_rate(test_time)
flux_formula = 1 + 1 / np.sqrt(np.pi * test_time)
assert abs(flux / flux_formula - 1) < 3e-3
reactivity = radius_nm / hop_nm * np.exp(-barrier / kt)
reduced = reactivity / (1 + reactivity)
slow_flux = capture_rate(test_time, reactivity)
slow_formula = reduced * (1 + reduced / np.sqrt(np.pi * test_time))
assert abs(slow_flux / slow_formula - 1) < 3e-3
slowdown = 1 / reduced

# ---- pairing of mobile minority interstitials ----
t_pair = 5 / (1 - x)
survivors, pair_i = [], []
for p in (1.0, slowdown):
    v_pair, i_pair = evolve([t_pair, 20, 25, 60], x, pairing=p)
    power = 2 * p - 1
    final = (1 + power * x)**(-1 / power)
    assert abs(v_pair[-1] / final - 1) < 1e-7
    rate = np.log(i_pair[1] / i_pair[2]) / 5
    assert abs(rate / final - 1) < 1e-5
    assert 1 - x < final < 1
    survivors.append(final)
    pair_i.append(i_pair[0] / minority(t_pair, x))

# ---- thermal floor, tested with an enlarged source ----
source = 1e-6
floor = evolve([60.0], x, source=source)[1, -1]
assert abs(floor / (source / (1 - x)) - 1) < 1e-4
log_floor = (2 * np.log10(site_density) - e_frenkel / kt / np.log(10)
             - np.log10(excess))

# ---- attraction of singly and oppositely charged partners ----
onsager_nm = const.e / (4 * np.pi * permittivity * const.epsilon_0 * kt) * 1e9
ratio = onsager_nm / radius_nm
charge_factor = ratio / (1 - np.exp(-ratio))
resistance = quad(lambda r: np.exp(-ratio / r) / r**2, 1, np.inf)[0]
assert abs(charge_factor * resistance - 1) < 1e-6

# ---- rare vacancy-free regions for immobile vacancies ----
rho = excess * 1e-21      # nm^-3


def void_exponent(dt):
    def cost(log_r):
        r = np.exp(log_r)
        return 4 * np.pi / 3 * rho * r**3 + np.pi**2 * dt / r**2
    return minimize_scalar(cost, bounds=(0, 12), method="bounded",
                           options={"xatol": 1e-9}).fun


dt_cross = brentq(lambda y: void_exponent(y) / (4 * np.pi * radius_nm * rho * y)
                  - 1, 1e3, 1e11)
void_efolds = 4 * np.pi * radius_nm * rho * dt_cross
void_radius = np.sqrt(5 * np.pi / (12 * radius_nm * rho))
assert abs(void_efolds / (10 * np.pi / 3 * rho * void_radius**3) - 1) < 1e-5

# ---- remaining sizes ----
length_nm = np.sqrt(diff_int * tau) * 1e7
surface_loss = length_nm / (layer_um * 1e3)
transient = 2 * radius_nm / (np.sqrt(np.pi) * length_nm)
volume = area_mm2 * 1e-2 * layer_um * 1e-4
last_efolds = np.log(amplitude * volume)
assert last_efolds < void_efolds

print(f"Temperature {temperature:.0f} K, kT {kt:.5f} eV")
print(f"V0 {vac0:.2e}, I0 {int0:.2e}, excess {excess:.2e} cm^-3")
print(f"I0/V0 {x:.3f}; capture radius {radius_nm:.2f} nm")
print(f"Diffusion prefactor {prefactor:.1e} cm^2/s")
print(f"Interstitial migration energy {e_mig:.2f} eV")
print(f"Interstitial diffusion coefficient {diff_int:.3e} cm^2/s")
print(f"Annihilation constant k {k_ann:.3e} cm^3/s")
print(f"Tail rate k*excess {1/tau:.4f} 1/s; tail time {tau:.3f} s")
print(f"Tail amplitude {amplitude:.3e} cm^-3")
print(f"Tail accurate to 1 percent after {t_tail:.3f} s")
print(f"Time to I/I0 = {fraction:.0e}: {t_fraction:.3f} s")
print("Table: t/tau, t (s), then V, I, tail, equal-law (cm^-3)")
for step in (0, 1, 2, 5, 10):
    t = step * tau
    i_now = vac0 * minority(k_ann * vac0 * t, x)
    tail = amplitude * np.exp(-step)
    equal = int0 / (1 + k_ann * int0 * t)
    print(f"{step:2d} {t:7.3f} {i_now+excess:.4e} {i_now:.4e} "
          f"{tail:.4e} {equal:.4e}")
print(f"Near-equal case V0/I0 = {near_ratio:.3f} (dimensionless)")
for z, sn, i_now, g in zip(near_times, s_near, near_i[:, 1], log_slopes):
    print(f"kV0t {z:.0f}: k*excess*t {sn:.4f}, ktI {z*i_now:.4f}, "
          f"log slope {g:.4f}")
print(f"Radial diffusion flux/(4 pi a D) {flux:.4f}, "
      f"formula {flux_formula:.4f}")
print("Neglected effects:")
print(f"Pairing: final V/V0 {survivors[0]:.4f}, without {1-x:.4f}")
print(f"Pairing: I at 5 tau times {pair_i[0]:.4f}")
print(f"Contact resistance plus barrier {barrier:.2f} eV: k below perfect absorption by {slowdown:.2f} times")
print(f"The same with perfectly absorbing pairing: final V/V0 {survivors[1]:.4f}")
print(f"Hop length {hop_nm:.2f} nm; permittivity {permittivity:.1f}")
print(f"Opposite charges: Onsager radius {onsager_nm:.2f} nm")
print(f"Opposite charges, unscreened: k larger by {charge_factor:.2f} times")
print(f"Migration energy +0.1 eV: k smaller by {np.exp(0.1/kt):.1f} times")
print(f"Donors {donors:.1e} cm^-3: trap rate/tail rate {donors/excess:.4f}")
print(f"Diffusion length in tail time {length_nm:.1f} nm")
print(f"Layer {layer_um:.0f} um: surface loss at most {surface_loss:.4f}")
print(f"Transient: mean k excess over first tau {transient:.4f}")
print(f"Vacancy migration {e_mig_vac:.1f} eV: D_V/D_I {diff_vac/diff_int:.1e}")
print(f"Frenkel energy {e_frenkel:.1f} eV, sites {site_density:.1e} cm^-3")
print(f"Thermal floor: log10(I in cm^-3) {log_floor:.1f}")
print(f"Sample area {area_mm2:.1f} mm^2: last I at {last_efolds:.1f} tau")
print(f"Void crossover, overestimated by an absorbing edge: {void_efolds:.0f} tau, radius {void_radius:.0f} nm")
print("OK")
```

Output:

```
Temperature 500 K, kT 0.04309 eV
V0 1.00e+17, I0 2.00e+16, excess 8.00e+16 cm^-3
I0/V0 0.200; capture radius 0.50 nm
Diffusion prefactor 1.0e-03 cm^2/s
Interstitial migration energy 0.80 eV
Interstitial diffusion coefficient 8.637e-12 cm^2/s
Annihilation constant k 5.427e-18 cm^3/s
Tail rate k*excess 0.4341 1/s; tail time 2.303 s
Tail amplitude 1.600e+16 cm^-3
Tail accurate to 1 percent after 6.900 s
Time to I/I0 = 1e-03: 15.398 s
Table: t/tau, t (s), then V, I, tail, equal-law (cm^-3)
 0   0.000 1.0000e+17 2.0000e+16 1.6000e+16 2.0000e+16
 1   2.303 8.6354e+16 6.3535e+15 5.8861e+15 1.6000e+16
 2   4.607 8.2226e+16 2.2256e+15 2.1654e+15 1.3333e+16
 5  11.517 8.0108e+16 1.0795e+14 1.0781e+14 8.8889e+15
10  23.034 8.0001e+16 7.2641e+11 7.2640e+11 5.7143e+15
Near-equal case V0/I0 = 1.001 (dimensionless)
kV0t 30: k*excess*t 0.0300, ktI 0.9528, log slope 0.9828
kV0t 1000: k*excess*t 0.9990, ktI 0.5814, log slope 1.5804
kV0t 10000: k*excess*t 9.9900, ktI 0.0005, log slope 9.9905
Radial diffusion flux/(4 pi a D) 1.1128, formula 1.1128
Neglected effects:
Pairing: final V/V0 0.8333, without 0.8000
Pairing: I at 5 tau times 0.5972
Contact resistance plus barrier 0.10 eV: k below perfect absorption by 7.11 times
The same with perfectly absorbing pairing: final V/V0 0.9068
Hop length 0.30 nm; permittivity 9.7
Opposite charges: Onsager radius 3.45 nm
Opposite charges, unscreened: k larger by 6.90 times
Migration energy +0.1 eV: k smaller by 10.2 times
Donors 1.0e+15 cm^-3: trap rate/tail rate 0.0125
Diffusion length in tail time 44.6 nm
Layer 10 um: surface loss at most 0.0045
Transient: mean k excess over first tau 0.0126
Vacancy migration 3.5 eV: D_V/D_I 6.1e-28
Frenkel energy 10.0 eV, sites 4.8e+22 cm^-3
Thermal floor: log10(I in cm^-3) -72.3
Sample area 1.0 mm^2: last I at 25.8 tau
Void crossover, overestimated by an absorbing edge: 4959 tau, radius 181 nm
OK
```
